# Cancelling the quadratic voltage dependence of series capacitors

## Two layers that can be seen through

Take two dielectric layers in series, with the same capacitance \(C\) per area at zero bias. Let their differential capacitances bend in opposite directions with voltage:

\[
\frac{dQ}{dV_1}=C(1+aV_1^2),\qquad \frac{dQ}{dV_2}=C(1-aV_2^2).
\]

Here \(V_1\) and \(V_2\) are the voltages across the layers, and \(Q\) is the charge per area on the electrode at the positive end. Both layers carry this same \(Q\), because no charge sits at their interface and none leaks through. The response is reversible and immediate, and the layers are uncharged at zero voltage.

Integrating the first law from the uncharged state gives

\[
Q=C\left(V_1+\frac{a}{3}V_1^3\right).
\]

Write \(q=Q/C\), which is a voltage. To lowest order \(V_1=q\), so the cubic term may be evaluated at \(V_1=q\) with an error of fifth order:

\[
V_1=q-\frac a3q^3+O(q^5),\qquad V_2=q+\frac a3q^3+O(q^5).
\]

The second expression is the first with \(a\) replaced by \(-a\). Their sum is \(V=2q+O(q^5)\). The cubic terms are gone, so the stack has capacitance \(C/2\) with no quadratic voltage dependence. At a given charge, one layer needs slightly less voltage than a linear capacitor and the other needs, to this order, as much more.

The cancellation takes place at equal charge. If the two capacitances differ, equal charge means unequal voltages, and opposite coefficients \(a\) should no longer suffice.

## Any number of unequal layers

Let layer \(i\) obey

\[
\frac{dQ}{dV_i}=C_i(1+a_iV_i^2),\qquad Q=C_i\left(V_i+\frac{a_i}{3}V_i^3\right).
\]

For negative \(a_i\) the law is used at \(|V_i|<1/\sqrt{|a_i|}\), where the differential capacitance is positive. The inversion is as before, with \(q_i=Q/C_i\):

\[
V_i=\frac{Q}{C_i}-\frac{a_i}{3}\frac{Q^3}{C_i^3}+O(Q^5).
\]

Voltages in series add. Define

\[
\frac1{C_s}=\sum_i\frac1{C_i},\qquad A=\sum_i\frac{a_i}{C_i^3}.
\]

Then

\[
V=\frac{Q}{C_s}-\frac A3Q^3+O(Q^5),\qquad
\frac{dV}{dQ}=\frac1{C_s}-AQ^2+O(Q^4).
\]

The capacitance is the reciprocal of this derivative. Taking out \(1/C_s\) and using \(1/(1-x)=1+x+O(x^2)\),

\[
\frac{dQ}{dV}=\frac{C_s}{1-C_sAQ^2+O(Q^4)}=C_s\left[1+C_sAQ^2+O(Q^4)\right].
\]

Since \(Q=C_sV+O(V^3)\), we may put \(Q^2=C_s^2V^2+O(V^4)\). The result is

\[
\frac{dQ}{dV}=C_s\left[1+\alpha V^2+O(V^4)\right],\qquad
\boxed{\alpha=C_s^3\sum_i\frac{a_i}{C_i^3}}.
\]

As \(C_s\) is positive, the quadratic term vanishes if and only if \(\sum_i a_i/C_i^3=0\). Unless every \(a_i\) is zero, this needs coefficients of both signs.

The cube has a direct reading. With \(r_i=C_s/C_i\), the formula is \(\alpha=\sum_i a_ir_i^3\). Layer \(i\) receives the fraction \(r_i\) of the bias, so its own capacitance changes by the relative amount \(a_ir_i^2V^2\). It also supplies the fraction \(r_i\) of the total inverse capacitance, which sets how strongly its change is felt. The product has three powers of \(r_i\).

**Limits.** For a single layer, \(r_1=1\) and \(\alpha=a_1\). For \(N\) identical layers, \(r_i=1/N\), so \(\alpha=N(a/N^3)=a/N^2\): each layer sees \(V/N\). If layer 1 is in series with a linear layer 2, then

\[
\alpha=a_1\left(\frac{C_2}{C_1+C_2}\right)^3.
\]

This tends to \(a_1\) when \(C_2\gg C_1\), since layer 1 then takes nearly all the voltage. It falls as \((C_2/C_1)^3\) when \(C_2\ll C_1\). Finally, \(C_1=C_2\) makes the cancellation condition \(a_1+a_2=0\), as in the opening case.

## What remains after the cancellation

To find the next term, let the layers also have a quartic coefficient \(b_i\). Dropping the index for a moment,

\[
q=V+\frac a3V^3+\frac b5V^5.
\]

Try \(V=q-\frac a3q^3+cq^5\). Its cube is \(V^3=q^3-aq^5+O(q^7)\), and \(V^5=q^5+O(q^7)\). The terms in \(q^5\) must add to zero:

\[
c-\frac{a^2}{3}+\frac b5=0,\qquad c=\frac{a^2}{3}-\frac b5.
\]

Differentiating \(V\) with respect to \(Q=Cq\) gives

\[
\frac{dV}{dQ}=\frac1C\left[1-aq^2+\left(\frac{5a^2}{3}-b\right)q^4+O(q^6)\right].
\]

The stack is itself a capacitor of this kind, with coefficients \(C_s,\alpha,\kappa\) in place of \(C,a,b\). Its inverse capacitance is the sum of those of the layers, so the coefficients of \(Q^4\) must agree:

\[
\frac{1}{C_s^5}\left(\frac{5\alpha^2}{3}-\kappa\right)=\sum_i\frac{1}{C_i^5}\left(\frac{5a_i^2}{3}-b_i\right).
\]

Solving for \(\kappa\),

\[
\kappa=\sum_i r_i^5\left(b_i-\frac{5a_i^2}{3}\right)+\frac{5\alpha^2}{3}.
\]

For a single layer this returns \(\kappa=b_1\). For a balanced stack with \(b_i=0\),

\[
\kappa=-\frac53\sum_i a_i^2r_i^5<0 .
\]

The squares cannot cancel one another. Purely quadratic layers, once balanced, therefore leave a capacitance that falls as \(V^4\) at small voltage.

## From capacitors to deposited films

Suppose the nonlinearity belongs to the bulk of each material. Its differential permittivity is \(\varepsilon_0\varepsilon_i(1+\beta_iE_i^2)\), where \(E_i=V_i/d_i\) and \(d_i\) is the thickness. Then

\[
C_i=\frac{\varepsilon_0\varepsilon_i}{d_i},\qquad a_i=\frac{\beta_i}{d_i^2},\qquad
\frac{a_i}{C_i^3}=\frac{\beta_i}{d_i^2}\,\frac{d_i^3}{(\varepsilon_0\varepsilon_i)^3}=\frac{\beta_id_i}{(\varepsilon_0\varepsilon_i)^3}.
\]

The condition is now linear in thickness:

\[
\sum_i\frac{\beta_id_i}{\varepsilon_i^3}=0.
\]

If all permittivities are equal, the thickness-weighted mean of \(\beta\) must vanish. If a material is divided into sublayers, its contributions add back to the same total. A laminate is then balanced by the total thickness of each material, whatever the order of its sublayers, provided that they keep their bulk properties and the new interfaces hold no charge.

For two materials, L and H, the required thickness is

\[
d_H=-\frac{\beta_L}{\beta_H}\left(\frac{\varepsilon_H}{\varepsilon_L}\right)^3d_L.
\]

**Numbers.** Choose \(\varepsilon_L=4\), \(\beta_L=-0.005\ \mathrm{nm^2/V^2}\), \(d_L=4\) nm, and \(\varepsilon_H=20\), \(\beta_H=0.2\ \mathrm{nm^2/V^2}\). Then

\[
d_H=\frac{0.005}{0.2}\times5^3\times4\ \mathrm{nm}=12.5\ \mathrm{nm}.
\]

At a rough growth of 0.1 nm per cycle, this is 125 cycles of atomic layer deposition. The capacitances are \(C_L=8.854\) and \(C_H=14.17\ \mathrm{fF/\mu m^2}\), which give \(C_s=5.449\ \mathrm{fF/\mu m^2}\), or \(0.5449\ \mathrm{\mu F/cm^2}\). The bias fractions are \(r_L=0.6154\) and \(r_H=0.3846\).

The layer coefficients are \(a_L=-0.005/4^2=-312.5\) ppm/V² and \(a_H=0.2/12.5^2=1280\) ppm/V². They are far from opposite, yet their contributions to \(\alpha\) are

\[
a_Hr_H^3=+72.83\ \mathrm{ppm/V^2},\qquad a_Lr_L^3=-72.83\ \mathrm{ppm/V^2}.
\]

The remaining coefficient is \(\kappa=-0.0373\) ppm/V⁴. At 3 V it gives \(-0.0373\times81\approx-3.0\) ppm relative to the zero-bias capacitance. Solving the full layer equations numerically and differentiating \(Q\) with respect to \(V\) gives \(-3.02\) ppm.

For comparison, hold the capacitance fixed and use one material. A film of L must be 6.5 nm thick and has \(\alpha=-118.3\) ppm/V². A film of H must be 32.5 nm thick and has \(+189.3\) ppm/V². At 3 V their leading changes are about \(-1065\) and \(+1704\) ppm.

## How closely must the balance be kept?

Each row below alters one thing in the balanced stack. The last column is \(\alpha V^2\) at 3 V.

| Change | \(\alpha\) (ppm/V²) | At 3 V (ppm) |
|---|---:|---:|
| One extra cycle of H | 0.58 | 5 |
| \(\beta_H\) larger by 10% | 7.28 | 66 |
| \(\varepsilon_H\) larger by 1.2% | −2.60 | −23 |

The second row is a tenth of 72.83, as the linearity in \(\beta_H\) requires. The third represents warming by 60 K with a rough permittivity drift of 200 ppm/K, at fixed \(\beta_H\) and fixed properties of L. The same warming raises \(C_s\) itself by about 4600 ppm, so a balanced voltage response does not make a capacitor stable against temperature.

Intrinsic quartic terms are unknown here. If they had the size \(b_i=a_i^2\), they would add 1.81 ppm at 3 V, comparable with the residual of 3.02 ppm. If both \(b_i\) exceeded \(5a_i^2/3\), the residual would become positive. Its sign and size therefore belong to the purely quadratic model.

Screening in the electrodes acts as an additional series capacitance. If it is linear, its \(a_i\) is zero and the condition is unchanged. A rough 0.05 nm of \(d/\varepsilon\) at each electrode lowers \(C_s\) by 5.8%.

## Breaking the common charge: a charged interface

Let the positive electrode touch L, and put a fixed charge \(\sigma\) per area at the interface. By Gauss's law, L carries \(Q\) and H carries \(Q+\sigma\). With \(A_i=a_i/C_i^3\),

\[
\frac{dV}{dQ}=\frac1{C_s}-A_LQ^2-A_H(Q+\sigma)^2+\dots
\]

For a balanced pair \(A_L=-A_H\), and the terms in \(Q^2\) still cancel:

\[
\frac{dV}{dQ}=\frac1{C_s}-A_H(2\sigma Q+\sigma^2)+\dots
\]

Taking the reciprocal,

\[
\frac{dQ}{dV}=C_s\left[1+C_sA_H(2\sigma Q+\sigma^2)+\dots\right].
\]

The interface charge also shifts the voltage, so that \(Q=C_s(V-\sigma/C_H)\) to lowest order. The shift affects the constant term but not the coefficient of \(V\), which is

\[
\lambda=2C_s^2A_H\sigma=2\,(a_Hr_H^3)\,\frac{\sigma}{C_s}.
\]

It vanishes with \(\sigma\), as it must, and changes sign with it.

For a rough density of \(10^{12}\) positive elementary charges per cm², \(\sigma=1.602\ \mathrm{fC/\mu m^2}\) and \(\sigma/C_s=0.294\) V. Hence \(\lambda=2\times72.83\times0.294=42.8\) ppm/V. At 3 V the linear term is 128 ppm, some forty times the quartic residual. Thickness control alone cannot secure a flat response.

## Breaking the common charge: a slow bias

Hold the bias long enough and leakage will decide how it is shared. Let layer \(i\) receive the fraction \(f_i\), with \(\sum_if_i=1\), while a fast, small probe signal measures the capacitance. The probe still adds equal charge to every layer, so the inverse differential capacitances add:

\[
\frac1{C(V)}=\sum_i\frac{1}{C_i(1+a_if_i^2V^2)}
=\frac1{C_s}-V^2\sum_i\frac{a_if_i^2}{C_i}+O(V^4).
\]

The reciprocal gives

\[
\alpha=C_s\sum_i\frac{a_if_i^2}{C_i}.
\]

For capacitive sharing, \(f_i=C_s/C_i\), and the earlier formula returns. At the other extreme, H conducts and L does not. After a long time \(f_L=1\), \(f_H=0\), and

\[
\alpha=a_Lr_L=-312.5\times0.6154=-192.3\ \mathrm{ppm/V^2}.
\]

This is larger in magnitude than for the single film of L. The full bias now lies across 4 nm instead of 6.5 nm, which raises the squared field by a factor of 2.64. This outweighs the fact that L supplies only the fraction \(r_L=0.6154\) of the inverse capacitance.

The time scale follows from the charge at the interface. With linear capacitances, \(\sigma=C_HV_H-C_LV_L\), and at constant total voltage \(dV_L=-dV_H\). Conduction through H carries positive charge away from the interface at the rate \(G_HV_H\), where \(G_H\) is its conductance per area. Thus

\[
(C_L+C_H)\frac{dV_H}{dt}=-G_HV_H,\qquad \tau=\frac{C_L+C_H}{G_H}.
\]

For a rough resistivity \(\rho=10^{14}\ \Omega\,\mathrm{cm}\), \(1/G_H=\rho d_H=1.25\times10^4\ \Omega\,\mathrm{m^2}\). The summed capacitance is \(0.0230\ \mathrm{F/m^2}\), so \(\tau=288\) s. This time is proportional to a resistivity that can differ by orders of magnitude between films.

**Short-time limit.** For \(t\ll\tau\), the accumulated charge is \(\sigma=-G_Hr_HVt\). Since \(G_H=(C_L+C_H)/\tau\), \(r_H=C_L/(C_L+C_H)\) and \(C_s=C_LC_H/(C_L+C_H)\),

\[
\frac{\sigma}{C_s}=-\frac{C_L+C_H}{C_H}\,\frac t\tau V=-\frac{1}{r_L}\frac t\tau V .
\]

Put this into the linear term \(\lambda V\) of the charged interface. Because \(\sigma\) is itself proportional to \(V\), the term becomes quadratic:

\[
\alpha(t)\simeq-\frac{2a_Hr_H^3}{r_L}\frac t\tau.
\]

After 1 s this gives \(-2\times72.83/(0.6154\times288)=-0.82\) ppm/V². Evaluating the layer equations with the relaxed bias fractions gives the same value to these digits. At 3 V this adds about \(-7\) ppm, already more than the quartic residual. If L blocks the charge conducted through H, the balance in this film holds to a few ppm only for biases well under a second.

## Fields and tunnelling

At 3 V with capacitive sharing, the fields are 4.62 MV/cm in L and 0.92 MV/cm in H. Rough breakdown fields are 10 and 4 MV/cm. After full relaxation L bears \(3\ \mathrm V/4\ \mathrm{nm}=7.50\) MV/cm, which leaves much less margin.

Tunnelling can be sized from

\[
J\sim\frac{e^3E^2}{16\pi^2\hbar\phi}\exp\left[-\frac2\hbar\int\sqrt{2m\,u(x)}\,dx\right],
\]

where \(u(x)\) is the barrier height above the electron energy, integrated where it is positive. The field \(E\) and zero-field barrier \(\phi\) in the prefactor are those of the first layer entered. I take rough barriers of 3.2 eV in L and 2 eV in H, with masses of 0.5 and 0.2 electron masses. The prefactor belongs to a triangular barrier, so the result is a crude estimate.

With the capacitive fields, electrons entering through L give about \(2\times10^{-13}\ \mathrm{A/cm^2}\). For direct tunnelling through the whole stack from the H side, the estimate is \(3\times10^{-37}\ \mathrm{A/cm^2}\), which is negligible. This leaves out electrons that reach the interface by conduction in H and then have only L to cross. The stack charge is \(1.635\ \mathrm{\mu C/cm^2}\). Even if every electron of the larger current stayed at the interface, 1% of this charge would take about \(8\times10^4\) s to collect. On these assumptions, and for electrons entering through L, conduction in H disturbs the balance much sooner than tunnelling does.

Tunnelling matters again once the bias has moved onto L. At 7.50 MV/cm the same estimate, for electrons entering through L, gives about \(5\times10^{-9}\ \mathrm{A/cm^2}\). This is comparable with the initial conduction current in H, about \(9\times10^{-9}\ \mathrm{A/cm^2}\), so L no longer blocks completely. Equating the two currents leaves about 2.84 V across L, and the change of capacitance at 3 V is then about \(-1540\) ppm. Full relaxation with \(f_L=1\) is thus an ideal limit.

The opposite polarity can end quite differently. If electrons arrive at the interface in the conduction band of H, the barrier into L is only \(3.2-2=1.2\) eV. By the same crude estimate L can then pass far more current than H supplies. If only the arriving electrons cross L, and none are held back, no charge collects at the interface and the capacitive sharing persists, with its balance. The relaxation of the bias onto L therefore requires that L block the charge conducted through H.

## Beside a real capacitor

The model lies in the regime of a hafnia-on-silica metal-insulator-metal capacitor for analogue circuits. Permittivities near 20 and 4, nanometre thicknesses and a few \(\mathrm{fF/\mu m^2}\) are ordinary there, as are a positive quadratic coefficient for hafnia and a negative one for silica. The two values of \(\beta\) are round choices of plausible size, not properties of particular films. Real coefficients depend on deposition, electrodes and frequency, and need not scale as \(1/d^2\). A design should then use \(C_i\) and \(a_i\) measured at the intended thickness and frequency. The condition \(\sum_ia_i/C_i^3=0\) applies if the layers share the bias in the same way as the probe signal. If their permittivities depend on frequency, a slow bias is shared differently, and the formula with the fractions \(f_i\) is needed. In the example, a slow capacitance of H 5% above its value at the probe frequency would move the 3 V change to about \(-66\) ppm. Real devices can also break the assumption of common charge. For the rough inputs used here, fixed interface charge moves the 3 V change from \(-3\) ppm to the order of 100 ppm, with a sign that depends on the charge and on the polarity of the bias. Full relaxation of H moves it to about \(-1700\) ppm if L blocks all current.

Numerical values quoted here were computed with a short program.
